# First-Passage Kinetic Monte Carlo for Atoms Crossing a Columnar Barrier: verification in Python

```python
"""
Penetration of a columnar diffusion barrier by kinetic Monte Carlo (KMC).

Result under test: rejection-free KMC reproduces the exact first-passage
statistics of an atom crossing L layers (reflecting entrance, absorbing exit).
Uniform lattice, rate G per direction, start in layer 0:
    mean = L(L+1)/(2G),  variance = L(L+1)(L^2+L+1)/(6G^2).
Columnar lattice: W periodic columns, column 0 is a fast grain boundary and the
others are slow grain; the exact mean is a finite sum over depth modes.

Symbols: e_grain, e_bound = hop barriers in grain and along the boundary (eV);
e_seg = energy by which a boundary site lies below a grain site (eV);
kT = thermal energy (eV); rates in 1/s; times in s.
A = escape-rate matrix: (A T)_i = sum_j k_ij (T_i - T_j), T = 0 after exit.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq

ATTEMPT = 1.0e13  # attempt frequency, 1/s


def build_lattice(L, W, e_grain, e_bound, e_seg, kT):
    """Rate and neighbour tables; site = column*L + layer; -1 means exit."""
    rates = np.zeros((L * W, 4))
    neighbours = np.zeros((L * W, 4), dtype=int)
    for col in range(W):
        site_energy = -e_seg if col == 0 else 0.0
        for layer in range(L):
            site = col * L + layer
            targets = [(col, layer - 1), (col, layer + 1),
                       ((col - 1) % W, layer), ((col + 1) % W, layer)]
            for d, (new_col, new_layer) in enumerate(targets):
                if new_layer < 0:          # reflecting entrance: no hop
                    neighbours[site, d] = site
                    continue
                inside_boundary = (col == 0 and new_col == 0)
                saddle = e_bound - e_seg if inside_boundary else e_grain
                rates[site, d] = ATTEMPT * np.exp(-(saddle - site_energy) / kT)
                neighbours[site, d] = (-1 if new_layer == L
                                       else new_col * L + new_layer)
    return rates, neighbours


def escape_matrix(rates, neighbours):
    n = len(rates)
    A = np.diag(rates.sum(axis=1))
    for d in range(4):
        inside = np.flatnonzero(neighbours[:, d] >= 0)
        np.add.at(A, (inside, neighbours[inside, d]), -rates[inside, d])
    assert A.shape == (n, n)
    return A


def run_kmc(rates, neighbours, start_sites, rng):
    """Return passage times, last site before exit, mean number of hops."""
    total = rates.sum(axis=1)
    cumulative = np.cumsum(rates, axis=1)[:, :3] / total[:, None]
    times = np.zeros(len(start_sites))
    last_site = np.zeros(len(start_sites), dtype=int)
    walker = np.arange(len(start_sites))
    site = start_sites.copy()
    hops = 0
    while walker.size:
        hops += walker.size
        times[walker] += rng.exponential(size=walker.size) / total[site]
        u = rng.random(walker.size)
        direction = (u[:, None] >= cumulative[site]).sum(axis=1)
        new_site = neighbours[site, direction]
        gone = new_site < 0
        last_site[walker[gone]] = site[gone]
        walker = walker[~gone]
        site = new_site[~gone]
    return times, last_site, hops / len(start_sites)


def mode_sum_times(L, W, rate_grain, rate_bound, seg):
    """Exact mean passage time from layer 0, one value per entrance column."""
    k = np.arange(1, L + 1)
    half = (2 * k - 1) * np.pi / (2 * (2 * L + 1))
    mu = 4 * np.sin(half) ** 2
    kappa = 2 * np.arcsinh(np.sin(half))
    c = 2 * (-1.0) ** (k - 1) / np.tan(half) / (2 * L + 1)
    p = c / (rate_grain * mu)
    drop = (2 * np.sinh(kappa * (W - 1) / 2) * np.sinh(kappa / 2)
            / np.cosh(kappa * W / 2))
    leak = 2 * rate_grain / seg * drop
    t_bound = (c + leak * p) / (rate_bound * mu + leak)
    x = np.arange(W)[:, None]
    shape = np.cosh(kappa * (x - W / 2)) / np.cosh(kappa * W / 2)
    return ((p + (t_bound - p) * shape) * np.cos(half)).sum(axis=1)


def passed_fraction_function(A, L, W, e_seg, kT):
    """Fraction of atoms that have passed by time t, uniform entrance."""
    weight = np.ones(L * W)
    weight[:L] = np.exp(e_seg / kT)
    root = np.sqrt(weight)
    H = root[:, None] * A / root[None, :]
    assert np.allclose(H, H.T, rtol=1e-10, atol=1e-10 * abs(H).max())
    decay, vec = np.linalg.eigh((H + H.T) / 2)
    start = np.zeros(L * W)
    start[::L] = 1.0 / W
    amplitude = ((start / root) @ vec) * (vec.T @ root)
    return lambda t: 1.0 - np.sum(amplitude * np.exp(-decay * t))


def passage_quantile(passed, q, t_max):
    return brentq(lambda t: passed(t) - q, 0.0, t_max, xtol=1e-12)


# ---------------- model parameters ----------------
L, W, spacing = 12, 16, 0.25
temperature = 700.0
e_grain, e_bound, e_seg = 1.6, 1.3, 0.1
n_atoms = 40000
kT = constants.k * temperature / constants.e
G_grain = ATTEMPT * np.exp(-e_grain / kT)
G_bound = ATTEMPT * np.exp(-e_bound / kT)
seg = np.exp(e_seg / kT)
rng = np.random.default_rng(20240)

# ---------------- uniform lattice: formulas against linear solves ----------
for size in (1, 2, 5, 12):
    table = build_lattice(size, 4, e_grain, e_grain, 0.0, kT)
    A_u = escape_matrix(*table)
    first = np.linalg.solve(A_u, np.ones(4 * size))
    second = np.linalg.solve(A_u, 2 * first)
    z = np.tile(np.arange(size), 4)
    assert np.allclose(first, (size * (size + 1) - z * (z + 1)) / (2 * G_grain),
                       rtol=1e-9)
    var_formula = size * (size + 1) * (size**2 + size + 1) / (6 * G_grain**2)
    assert np.isclose(second[0] - first[0] ** 2, var_formula, rtol=1e-8)

# ---------------- uniform lattice: KMC against formulas ----------------
uniform_mean = L * (L + 1) / (2 * G_grain)
uniform_sd = np.sqrt(L * (L + 1) * (L**2 + L + 1) / 6) / G_grain
start_sites = rng.integers(0, W, n_atoms) * L
uni_table = build_lattice(L, W, e_grain, e_grain, 0.0, kT)
t_uni, _, hops_uni = run_kmc(*uni_table, start_sites, rng)
uni_err = t_uni.std(ddof=1) / np.sqrt(n_atoms)
assert abs(t_uni.mean() - uniform_mean) < 4 * uni_err
dev2 = (t_uni - t_uni.mean()) ** 2
assert abs(dev2.mean() - uniform_sd**2) < 4 * dev2.std() / np.sqrt(n_atoms)

# ---------------- columnar lattice: mode sum against direct solves ---------
for l, w, eb, es in ((1, 3, 1.4, 0.0), (5, 4, 1.2, 0.2), (9, 7, 1.7, -0.1),
                     (L, W, e_bound, e_seg)):
    A_c = escape_matrix(*build_lattice(l, w, e_grain, eb, es, kT))
    direct = np.linalg.solve(A_c, np.ones(l * w)).reshape(w, l)[:, 0]
    modes = mode_sum_times(l, w, G_grain, ATTEMPT * np.exp(-eb / kT),
                           np.exp(es / kT))
    assert np.allclose(direct, modes, rtol=1e-8)

# ---------------- columnar lattice: KMC against exact results --------------
col_table = build_lattice(L, W, e_grain, e_bound, e_seg, kT)
A = escape_matrix(*col_table)
by_column = mode_sum_times(L, W, G_grain, G_bound, seg)
col_mean = by_column.mean()
t_col, last_site, hops_col = run_kmc(*col_table, start_sites, rng)
# The same random entrance columns serve both runs; errors stay honest
# because each run is compared only with its own exact value.
col_err = t_col.std(ddof=1) / np.sqrt(n_atoms)
assert abs(t_col.mean() - col_mean) < 4 * col_err

passed = passed_fraction_function(A, L, W, e_seg, kT)
t_early = passage_quantile(passed, 0.01, 100 * col_mean)
t_median = passage_quantile(passed, 0.50, 100 * col_mean)
kmc_early = np.mean(t_col <= t_early)
kmc_half = np.mean(t_col <= t_median)
for q, measured in ((0.01, kmc_early), (0.50, kmc_half)):
    assert abs(measured - q) < 4 * np.sqrt(q * (1 - q) / n_atoms)

exit_rate = np.zeros(L * W)
exit_rate[L - 1] = col_table[0][L - 1, 1]
exit_share = np.linalg.solve(A, exit_rate)[::L].mean()
kmc_share = np.mean(last_site < L)
assert abs(kmc_share - exit_share) < 4 * np.sqrt(
    exit_share * (1 - exit_share) / n_atoms)

# ---------------- effect of a tenfold faster boundary ----------------
e_fast = e_bound - kT * np.log(10.0)
A_fast = escape_matrix(*build_lattice(L, W, e_grain, e_fast, e_seg, kT))
fast_mean = np.linalg.solve(A_fast, np.ones(L * W))[::L].mean()
passed_fast = passed_fraction_function(A_fast, L, W, e_seg, kT)
fast_early = passage_quantile(passed_fast, 0.01, 100 * col_mean)
assert t_early / fast_early > 7.0
assert 1.0 < col_mean / fast_mean < 1.25

# ---------------- thick-barrier limit ----------------
G_eff = (seg * G_bound + (W - 1) * G_grain) / (seg + W - 1)
ratios, offsets = {}, {}
for thick in (L, 100, 1000, 2000):
    exact = mode_sum_times(thick, W, G_grain, G_bound, seg).mean()
    mixed = thick * (thick + 1) / (2 * G_eff)
    ratios[thick], offsets[thick] = exact / mixed, exact - mixed
assert abs(ratios[1000] - 1) < 0.01
assert np.isclose(offsets[1000], offsets[2000], rtol=1e-4)
assert ratios[L] > 2.0

# ---------------- output ----------------
print(f"layers L = {L}, columns W = {W}, spacing = {spacing} nm")
print(f"thickness = {L*spacing:.2f} nm, column period = {W*spacing:.2f} nm")
print(f"temperature = {temperature:.0f} K, kT = {kT:.6f} eV")
print(f"attempt frequency = {ATTEMPT:.1e} 1/s")
print(f"barriers: grain {e_grain} eV, boundary {e_bound} eV")
print(f"segregation energy = {e_seg} eV, factor s = {seg:.4f}")
print(f"grain hop rate = {G_grain:.4f} 1/s")
print(f"boundary hop rate = {G_bound:.2f} 1/s")
print(f"boundary/grain rate ratio = {G_bound/G_grain:.2f}")
print(f"boundary-to-grain hop rate = {G_grain/seg:.4f} 1/s")
print(f"atoms per simulation = {n_atoms}")
print(f"uniform mean, formula = {uniform_mean:.4f} s")
print(f"uniform mean, KMC = {t_uni.mean():.4f} +- {uni_err:.4f} s")
print(f"uniform std dev, formula = {uniform_sd:.4f} s")
print(f"uniform std dev, KMC = {t_uni.std(ddof=1):.4f} s")
print(f"uniform continuum mean = {L**2/(2*G_grain):.4f} s")
print(f"uniform hops per atom, KMC = {hops_uni:.1f}")
print(f"columnar mean, mode sum = {col_mean:.5f} s")
print(f"columnar mean, KMC = {t_col.mean():.5f} +- {col_err:.5f} s")
print(f"columnar std dev, KMC = {t_col.std(ddof=1):.4f} s")
print(f"columnar hops per atom, KMC = {hops_col:.1f}")
print(f"uniform/columnar mean ratio = {uniform_mean/col_mean:.3f}")
print(f"mean, entrance at boundary = {by_column[0]:.5f} s")
print(f"mean, entrance next to boundary = {by_column[1]:.5f} s")
print(f"mean, entrance at grain centre = {by_column[W//2]:.5f} s")
print(f"time for 1% passed, exact = {t_early:.6f} s")
print(f"fraction passed by then, KMC = {kmc_early:.5f}")
print(f"time for 50% passed, exact = {t_median:.5f} s")
print(f"fraction passed by then, KMC = {kmc_half:.5f}")
print(f"mean / 1% time = {col_mean/t_early:.1f}")
print(f"exit share of boundary, exact = {exit_share:.5f}")
print(f"exit share of boundary, KMC = {kmc_share:.5f}")
print(f"tenfold faster boundary: mean = {fast_mean:.5f} s")
print(f"tenfold faster boundary: 1% time = {fast_early:.6f} s")
print(f"factor gained in mean = {col_mean/fast_mean:.3f}")
print(f"factor gained in 1% time = {t_early/fast_early:.3f}")
print(f"mixed effective rate = {G_eff:.3f} 1/s")
print(f"mixing-rule mean, L = {L}: {L*(L+1)/(2*G_eff):.5f} s")
for thick in (L, 100, 1000):
    print(f"exact/mixing-rule mean, L = {thick}: {ratios[thick]:.4f}")
print(f"constant delay of thick barrier = {offsets[2000]:.4f} s")
print("verified")
```

It prints:

```
layers L = 12, columns W = 16, spacing = 0.25 nm
thickness = 3.00 nm, column period = 4.00 nm
temperature = 700 K, kT = 0.060321 eV
attempt frequency = 1.0e+13 1/s
barriers: grain 1.6 eV, boundary 1.3 eV
segregation energy = 0.1 eV, factor s = 5.2477
grain hop rate = 30.2348 1/s
boundary hop rate = 4369.30 1/s
boundary/grain rate ratio = 144.51
boundary-to-grain hop rate = 5.7615 1/s
atoms per simulation = 40000
uniform mean, formula = 2.5798 s
uniform mean, KMC = 2.5790 +- 0.0106 s
uniform std dev, formula = 2.1131 s
uniform std dev, KMC = 2.1114 s
uniform continuum mean = 2.3814 s
uniform hops per atom, KMC = 299.9
columnar mean, mode sum = 0.62597 s
columnar mean, KMC = 0.62832 +- 0.00326 s
columnar std dev, KMC = 0.6519 s
columnar hops per atom, KMC = 182.1
uniform/columnar mean ratio = 4.121
mean, entrance at boundary = 0.05575 s
mean, entrance next to boundary = 0.26226 s
mean, entrance at grain centre = 0.90637 s
time for 1% passed, exact = 0.005634 s
fraction passed by then, KMC = 0.01095
time for 50% passed, exact = 0.43376 s
fraction passed by then, KMC = 0.49985
mean / 1% time = 111.1
exit share of boundary, exact = 0.84740
exit share of boundary, KMC = 0.84745
tenfold faster boundary: mean = 0.58744 s
tenfold faster boundary: 1% time = 0.000577 s
factor gained in mean = 1.066
factor gained in 1% time = 9.767
mixed effective rate = 1154.811 1/s
mixing-rule mean, L = 12: 0.06754 s
exact/mixing-rule mean, L = 12: 9.2676
exact/mixing-rule mean, L = 100: 1.1533
exact/mixing-rule mean, L = 1000: 1.0015
constant delay of thick barrier = 0.6703 s
verified
```
